Spin-dependent neutron reflection and critical wavevectors of a magnetised film

**The form of the answer**

A neutron has spin 1/2, so its potential energy in a uniform film is a Hermitian 2×2 matrix in spin space. The neutron couples linearly to magnetic fields, so this matrix is linear in the magnetisation M. The interior singles out no direction except M and the film normal n, and n and −n are equivalent there. Invariance under rotations about n, and under half-turns about any axis in the plane, which take n into −n, leaves

V = v₀ + v₁ σ·M + v₂ (σ·n)(n·M),

where σ is the vector of Pauli matrices. For M in the plane the last term vanishes. If the neutron is polarised along M, σ·M has the eigenvalues ±M, and the two spin states meet scalar potentials V± = v₀ ± v₁M. Reversing M exchanges them.

In a film so thick that its far side plays no part, the edge of total reflection can depend on V±, the neutron mass m and ħ alone. These form one quantity with the dimension of a squared wavevector, so

kc±² = C mV±/ħ²,

with C a pure number. It remains to find C, v₀ and v₁, and to see what a finite thickness does.

**Assumptions and theorem**

The depth z increases into the film, which fills 0 < z < d and rests on a non-magnetic backing. Interfaces are flat and sharp, M is uniform and in the plane, absorption is neglected and reflection is elastic and specular. A uniform applied field B₀ along M fills all three regions. Spin "+" means that the neutron spin, not its magnetic moment, points along M. The normal wavevector just outside the film is k > 0, and Q = 2k is the wavevector transfer.

Let ρn be the nuclear scattering length density (SLD) of the film, ρb that of the backing, and μn < 0 the neutron moment. Define

ρm = m|μn|μ₀M/(2πħ²),  ρ± = ρn ± ρm.

Theorem.
(a) Each spin state is reflected without spin flip, as by a scalar medium of SLD ρ±.
(b) A semi-infinite film with ρ± > 0 reflects totally up to

kc± = √(4πρ±),  Qc± = √(16π(ρn ± ρm)).

If ρ± ≤ 0, that spin state has no critical wavevector.
(c) For finite d and ρb > 0, both spin states are totally reflected for Q ≤ √(16πρb) and not above it. The film values Qc± then show up as edges, blurred by tunnelling, only if the film is thick enough and the backing does not already reflect totally there.

**Lemma 1: the nuclear potential is Vn = 2πħ²ρn/m**

Proof. The wavelength is far larger than a nucleus, so one length b, the scattering length, describes the scattering. It is defined by the zero-energy radial function u(r), which outside the potential is proportional to r − b. With U = 2mV/ħ²,

u″ = Uu,  u(0) = 0,  u′(0) = 1.

For a weak potential, put the unperturbed u = r on the right and integrate twice:

u(r) = r + ∫₀ʳ (r − r′)U(r′)r′ dr′.

Outside the range of U this is

u = r(1 + ∫Ur′ dr′) − ∫Ur′² dr′.

Dividing by the bracket, which differs from 1 by a term of first order, gives to first order

b = ∫Ur² dr = (1/4π)∫U d³r = (m/2πħ²)∫V d³r.

The true nuclear force is not weak. It is replaced by a potential that gives the measured b in this first-order relation, so that ∫V d³r = 2πħ²b/m for each nucleus. Averaging over nuclei of number density N gives Vn = 2πħ²ρn/m with ρn = Nb, or the sum of such products for several species. ∎

The averaging needs a wavelength along z much longer than the atomic spacing a. To size the error, gather the nuclei into planes a apart. Across a plane the slope of ψ jumps by 4πρn a ψ. At the edge the wave between planes is symmetric, ψ = cos[k(z − a/2)], so

2k sin(ka/2) = 4πρn a cos(ka/2).

Dividing by the cosine and using tan x ≈ x + x³/3,

k²[1 + (ka)²/12] ≈ 4πρn,  k ≈ √(4πρn)[1 − (ka)²/24].

For ρn = 8.0×10⁻⁴ nm⁻² and a = 0.2 nm, a numerical solution for the stack puts the edge 1.7×10⁻⁵ below the uniform value, relative to that value. Smearing the nuclei over planes gives only the order of magnitude, not the sign. For point nuclei on a simple cubic lattice with the same a and ρn, the long-wavelength edge moves up by the fraction 2.837 b/(2a) ≈ 4.5×10⁻⁵, and the shift varies with wavelength. Either way the graininess can be ignored here.

**Lemma 2: in-plane magnetisation raises B by μ₀M inside and leaves it unchanged outside**

Proof. A uniform magnetisation is equivalent to surface currents K = M × n per unit length, n being the outward normal. The two faces carry opposite currents of size M. A wide sheet gives a field μ₀M/2 on either side, reversed across the sheet. Between the faces the two fields add to μ₀M along M; outside they cancel. ∎

For a strip of width W along M, long in the other in-plane direction, each sheet contributes at the centre

(μ₀M/2π) ∫ (d/2)/(x² + d²/4) dx = (μ₀M/π) arctan(W/d),

with x running from −W/2 to W/2. The two together give (2μ₀M/π) arctan(W/d) ≈ μ₀M[1 − 2d/(πW)]. For W/d = 10⁴ the missing fraction is 6.4×10⁻⁵.

If M points along the normal instead, the currents run around the distant rim and the field at the centre of the same strip is only 6.4×10⁻⁵ μ₀M. This agrees with the continuity of the normal component of B. Normal magnetisation of a wide film therefore gives almost no magnetic contrast.

**Lemma 3: the two spins separate, and B₀ cancels**

Proof. The energy of the moment μnσ in a field is −μnσ·B, so

H = p²/2m + Vn(z) − μnσ·B(z).

B has the same direction e at every depth, so H commutes with σ·e and its eigenvalue s = ±1 is conserved: there is no spin flip. Because μn is negative, −μn s B = s|μn|B. The + state has its spin along B, its moment against B, and the higher energy.

V depends on z alone, so the in-plane momentum and its kinetic energy are conserved and drop out. With kₛ the normal wavevector in the film, equal energies outside and inside require

ħ²k²/2m + s|μn|B₀ = ħ²kₛ²/2m + Vn + s|μn|(B₀ + μ₀M).

The terms in B₀ cancel. By the definition of ρm, |μn|μ₀M = 2πħ²ρm/m, and Lemma 1 gives Vn. Multiplying by 2m/ħ²,

kₛ² = k² − (2m/ħ²)(2πħ²/m)(ρn + sρm) = k² − 4πρₛ. ∎

This proves part (a) and fixes C = 2 in the opening argument. In the backing the magnetic term is absent and k₂² = k² − 4πρb for both spins.

**Proof of part (b)**

Write k₁ for the wavevector of the chosen spin in the film. In a semi-infinite film,

ψ = e^{ikz} + r e^{−ikz} outside,  ψ = t e^{ik₁z} inside.

The potential has only finite steps, so ψ and ψ′ are continuous at z = 0:

1 + r = t,  k(1 − r) = k₁t.

Inserting the first in the second gives k − kr = k₁ + k₁r, hence

r = (k − k₁)/(k + k₁).

If k² < 4πρ±, then k₁ = iκ with κ = √(4πρ± − k²) > 0, the root that decays with depth. Numerator and denominator are complex conjugates, so R = |r|² = 1. At k₁ = 0 also r = 1. If k² > 4πρ±, k₁ is real and positive and R < 1. The edge is therefore k² = 4πρ±, and Q = 2k gives Qc±. If ρ± ≤ 0, k₁ is real for every k > 0 and R < 1 throughout. ∎

**Proof of part (c)**

In the backing write ψ = t e^{ik₂(z−d)}. For a real potential the particle flux, proportional to Im(ψ*ψ′), does not depend on z. Outside it is k(1 − R). In the backing it is k₂|t|² if k₂ is real, and zero if the wave decays. Thus

1 − R = (k₂/k)|t|² for k² ≥ 4πρb,  1 − R = 0 for k² < 4πρb.

At k₂ = 0 the flux also vanishes. Above that point t cannot be zero: then ψ and ψ′ would both vanish at z = d, and the wave equation would make ψ zero everywhere. So R < 1 there. ∎

The argument uses nothing about the film beyond a real scalar potential for each spin. A graded surface or further lossless layers leave the end of total reflection where it is, provided their magnetisation is zero or collinear with B₀. A layer magnetised in another direction flips spin + into spin −, which gains the kinetic energy 2|μn|B₀ and can enter the backing once Q² > 16πρb − 16m|μn|B₀/ħ². On MgO at B₀ = 0.5 T this is Q > 0.136 instead of 0.174 nm⁻¹.

**Reflectivity of the finite film, and tunnelling**

Inside the film put ψ = a e^{ik₁z} + c e^{−ik₁z} and φ = k₁d. Continuity at z = d gives

a e^{iφ} + c e^{−iφ} = t,  k₁(a e^{iφ} − c e^{−iφ}) = k₂t.

Multiplying the first by k₁, then adding and subtracting the second,

2k₁a e^{iφ} = (k₁ + k₂)t,  2k₁c e^{−iφ} = (k₁ − k₂)t.

Their ratio is c/a = r₁₂e^{2iφ}, where r₁₂ = (k₁ − k₂)/(k₁ + k₂). At z = 0,

1 + r = a + c,  k(1 − r) = k₁(a − c).

Multiplying the first by k, then adding and subtracting the second,

2k = (k + k₁)a + (k − k₁)c,  2kr = (k − k₁)a + (k + k₁)c.

With r₀₁ = (k − k₁)/(k + k₁), division gives

r = (r₀₁ + r₁₂e^{2iφ})/(1 + r₀₁r₁₂e^{2iφ}).

The same equations give a = 2k/[(k + k₁)D], with D = 1 + r₀₁r₁₂e^{2iφ}, and so

t = 4kk₁e^{iφ}/[(k + k₁)(k₁ + k₂)D].

Now let the wave decay in the film, k₁ = iκ, but propagate in the backing. Then |k + iκ|² = k² + κ² and |iκ + k₂|² = k₂² + κ², and the flux relation gives

1 − R = 16kk₂κ²e^{−2κd}/[(k² + κ²)(k₂² + κ²)|D|²].

Both r₀₁ and r₁₂ have modulus 1 here, so D differs from 1 by a term of modulus e^{−2κd}. For 2κd ≫ 1, |D|² may be replaced by 1. The loss then falls exponentially with thickness, and the film edge sharpens towards the result of part (b).

These scalar formulas were tested against a direct solution of the two-component Schrödinger equation with B₀ = 0.5 T. For both spins, backings of 6.0 and 2.0×10⁻⁴ nm⁻², thicknesses of 20 and 100 nm and seven values of Q from 0.06 to 0.5 nm⁻¹, the reflectivities agreed within 10⁻⁸ and the spin-flip reflectivity stayed below 10⁻¹².

**Remark 1: shape near and far above the edge**

Just above the edge of a thick film k₁ is small, and r² ≈ 1 − 4k₁/k with k₁ ≈ √[2kc(k − kc)]. R therefore drops with infinite initial slope.

Far above the edge, k − k₁ ≈ 2πρ±/k and k + k₁ ≈ 2k, so r ≈ πρ±/k² = 4πρ±/Q² and

R± ≈ 16π²ρ±²/Q⁴.

In this limit R₊/R₋ tends to (ρ₊/ρ₋)².

**Remark 2: magnetisation from the two edges**

Subtracting the squares of the two edges removes the nuclear part:

ρm = (Qc₊² − Qc₋²)/(32π).

This needs both edges to belong to the film. Their mean square gives the nuclear part, (Qc₊² + Qc₋²)/2 = 16πρn.

**Worked example: a ferromagnetic film on MgO**

The inputs are rough typical values for a high-moment 3d-metal film: ρn = 8.0×10⁻⁴ nm⁻², M = 1700 kA/m and d = 100 nm. For MgO, ρb = 6.0×10⁻⁴ nm⁻². A model backing of 2.0×10⁻⁴ nm⁻² serves for comparison.

The field step is μ₀M = 2.136 T. With |μn| = 60.31 neV/T the magnetic energy is 60.31 × 2.136 ≈ 128.8 neV, beside a nuclear potential of 208.3 neV. The spin states therefore meet potentials of about 337 and 79 neV. In SLD, ρm = 4.95×10⁻⁴ nm⁻², so

ρ₊ = (8.00 + 4.95)×10⁻⁴ = 12.95×10⁻⁴ nm⁻²,
ρ₋ = (8.00 − 4.95)×10⁻⁴ = 3.05×10⁻⁴ nm⁻².

The thick-film edges are

Qc₊ = √(16π × 12.95×10⁻⁴) = 0.255 nm⁻¹ = 0.0255 Å⁻¹,
Qc₋ = √(16π × 3.05×10⁻⁴) = 0.124 nm⁻¹ = 0.0124 Å⁻¹.

Bisection on the two-component solution found the same edges. Since sin θ = Qλ/(4π), they lie at grazing angles of 0.58° and 0.28° for λ = 0.5 nm. Without magnetisation both would be at 0.201 nm⁻¹.

On MgO the picture changes. Its own edge is √(16π × 6.0×10⁻⁴) = 0.174 nm⁻¹, between the two film edges. At Q = 0.15 nm⁻¹ the thick film has R₋ = 0.078, but the 100 nm film on MgO has R₋ = 1: the spin − wave propagates through the film and is turned back by the MgO. The minus edge is hidden. If 0.174 nm⁻¹ were taken for Qc₋, with Qc₊ read correctly, Remark 2 would give

ρm = (0.2551² − 0.1737²)/(32π) ≈ 3.47×10⁻⁴ nm⁻²,

or about 1190 kA/m, some 30 % below the input.

On the model backing, whose edge is at 0.100 nm⁻¹, R₋ falls from 0.989 at Q = 0.11 to 0.134 at 0.15 nm⁻¹, so the minus edge shows, though blurred: at Qc₋ itself R₋ is already 0.85. The first value is below 1, although Q < Qc₋, because of tunnelling.

The plus edge survives on MgO if the film is thick enough. At Q = 0.22 nm⁻¹, k = 0.110, κ = 0.06458 and k₂ = √(0.110² − 4π × 6.0×10⁻⁴) = 0.0675, all in nm⁻¹. The prefactor of the tunnelling law is then about 3.49, and for d = 100 nm

1 − R₊ ≈ 3.49 e^{−12.916} ≈ 8.6×10⁻⁶.

For 50 nm the loss is 0.0055. For 20 nm it is 0.23, where the simple law gives 0.26 because |D|² is no longer close to 1.

At Q = 0.30 nm⁻¹ the thick film gives R₊/R₋ = 0.0964/0.0022 ≈ 44, well above the limiting ratio (12.95/3.05)² ≈ 18. This Q is still too close to Qc₊ for the Q⁻⁴ law. The 100 nm films have R₊ = 0.243 on MgO and 0.298 on the model backing, because the wave returned by the backing interferes with that from the surface.

**Remark 3: tilted magnetisation**

Let M lie in the plane at an angle φ to the polarisation, with B₀ negligible. The spin states along the direction e of M are reflected with r₊ and r₋, so the reflection matrix is

(r₊ + r₋)/2 + [(r₊ − r₋)/2] σ·e.

For a spin along the polarisation, σ·e has expectation value cos φ. Since (σ·e)² = 1, its matrix element to the opposite spin has squared modulus 1 − cos²φ. The spin-flip reflectivity is therefore

R_flip = sin²φ |r₊ − r₋|²/4.

For the thick film at Q = 0.20 nm⁻¹ this is 0.0018 at 5° and 0.060 at 30°, confirmed by the two-component solution. The first is already an eighth of R₋ = 0.0145.

**Remark 4: sizes of other neglected effects**

An absorptive part changes the SLD to ρ − iρ″. Per unit length along its path, not per unit depth, the wave then decays in the bulk with intensity coefficient 2λρ″, which must equal Nσₐ, so ρ″ = Nσₐ/(2λ). Rough values of 85 atoms per nm³ and σₐ = 2.6 barn at 0.18 nm give ρ″ = 6.1×10⁻⁸ nm⁻². At 0.9 Qc₊ the thick film then loses 2.0×10⁻⁴ of the spin + beam. These inputs are those of iron, and the loss scales with σₐ. At the same N and real SLD it is 2.8×10⁻³ for the 37 barn of cobalt, and about 1.3×10⁻² for the 170 barn per atom of Co₄₀Fe₄₀B₂₀ with natural boron.

A surface graded over an rms width of 0.5 nm lowers the thick-film R₊ at Q = 0.5 nm⁻¹ by 5 % of its sharp-surface value. A resolution of 3 % blurs the plus edge by 0.008 nm⁻¹, against a gap of 0.131 nm⁻¹ between the edges.

Imperfect polarisation matters more for the weak channel. A beam of polarisation 0.98 contains 1 % of the wrong spin, so at Q = 0.20 nm⁻¹ the thick-film R₋ appears as 0.99 × 0.0145 + 0.01 × 1 ≈ 0.024, about two thirds too high.

**The model beside real films**

The chosen magnetisation is at the high end for 3d-metal films, as in iron-rich layers; nickel-rich ones have much less. For ρn held at 8.0×10⁻⁴ nm⁻², the minus edge clears that of MgO if ρm < 2.0×10⁻⁴ nm⁻², that is, if M is below about 690 kA/m; the film must also be thick enough to suppress tunnelling. The 100 nm thickness is far from typical for magnetic tunnel junctions, whose ferromagnetic layers are often only a few nanometres thick. This breaks the thick-film assumption: on a lossless semi-infinite MgO substrate, total reflection of spin + then ends at 0.174 instead of 0.255 nm⁻¹, 32 % lower. In a junction the MgO is usually a barrier of a nanometre or two, and total reflection ends at the edge of the substrate, about 0.10 nm⁻¹ for silicon. On an MgO substrate with M along the polarisation, both spin states have R = 1 up to the MgO edge whatever the size of M, so these two reflectivities carry information on M only above that edge.

Well above all edges, 2k₁d ≈ Qd − 8πρ±d/Q. If the film is also thin enough that 8π|ρ±|d/Q ≪ 1, the film formula reduces to r ≈ r₀₁ + r₁₂e^{iQd}, with r₀₁ ≈ 4πρ±/Q² and r₁₂ ≈ 4π(ρb − ρ±)/Q². Hence

R± ≈ (16π²/Q⁴)[ρb² − 2ρ±(ρb − ρ±)(1 − cos Qd)].

This form is rough at moderate Q. For 3 nm on MgO at Q = 0.5 nm⁻¹ it lies 10 % (spin +) and 16 % (spin −) below the full formula, and Qd is already 1.5 there, so for layers of a few nanometres the next limit is only a guide. Where Qd is small as well, 1 − cos Qd ≈ Q²d²/2, and the film enters only through ρ±(ρb − ρ±)d². The two curves then give two numbers for three unknowns, ρn, ρm and d. Separating the magnetic part of the SLD from the nuclear part therefore calls for further information, such as data at larger Qd or a thickness known otherwise. Even with d known, an ambiguity remains, because replacing ρ₊ by ρb − ρ₊, or ρ₋ by ρb − ρ₋, leaves the approximate curve of that spin state unchanged. Replacing ρ₋ alone turns the pair (ρn, ρm) into (ρb/2 + ρm, ρn − ρb/2). A rough value of the nuclear SLD can choose between these two only if they lie well apart. For the inputs used here they are (8.00, 4.95) and (7.95, 5.00)×10⁻⁴ nm⁻², so it cannot, but the magnetisation then differs by only 1 %. The two lie close because ρ₋ is near ρb/2, where ρ₋(ρb − ρ₋) is stationary and R₋ responds weakly to ρ₋. For d = 3 nm, data up to Q = 0.5 nm⁻¹ and reflectivities good to 1 %, M remains uncertain by about 4 %; data to larger Q narrow this. The numerical output follows.

Calculated quantities

```
SLD is in 1e-4 nm^-2; Q in nm^-1 unless stated
nuclear SLD of film, MgO, model backing: 8.00 6.00 2.00
magnetisation: 1700 kA/m; mu0 M: 2.1363 T
applied field in solver: 0.50 T; film thickness: 100 nm
neutron moment: -9.66237e-27 J/T = -60.308 neV/T
nuclear potential: 208.31 neV
magnetic potential: 128.83 neV
potential spin +, spin -: 337.15 79.48 neV
magnetic SLD: 4.9477; per 1000 kA/m: 2.9104
SLD spin +, spin -: 12.9477 3.0523
spin +: kc = 0.12756 nm^-1, Qc = 0.25511 nm^-1 = 0.025511 1/Angstrom
spin +: Qc from spinor equation = 0.25511 nm^-1
spin +: critical angle at 0.5 nm = 0.5816 deg
spin -: kc = 0.06193 nm^-1, Qc = 0.12386 nm^-1 = 0.012386 1/Angstrom
spin -: Qc from spinor equation = 0.12386 nm^-1
spin -: critical angle at 0.5 nm = 0.2824 deg
Qc without magnetisation: 0.20053 nm^-1
M recovered from the two found edges: 1700.00 kA/m
edge of MgO, of model backing: 0.17366 0.10027 nm^-1
plateau end, 20 nm film on MgO, spin +, -: 0.17366 0.17366 nm^-1
R+ and R-: thick film | 100 nm on MgO | 100 nm on model backing
Q=0.11: 1.0000 1.0000 | 1.0000 1.0000 | 1.0000 0.9894
Q=0.15: 1.0000 0.0777 | 1.0000 1.0000 | 1.0000 0.1342
Q=0.20: 1.0000 0.0145 | 1.0000 0.0117 | 1.0000 0.0282
Q=0.30: 0.0964 0.0022 | 0.2428 0.0022 | 0.2977 0.0034
tunnelling, spin +, Q=0.22: kappa = 0.06458 nm^-1, 1/(2 kappa) = 7.74 nm
1-R on MgO, d=20 nm: solver 2.324e-01, law 2.636e-01
1-R on MgO, d=50 nm: solver 5.456e-03, law 5.471e-03
1-R on MgO, d=100 nm: solver 8.578e-06, law 8.578e-06
sizes of neglected effects (rough inputs):
absorption inputs: 85 nm^-3, 2.6 barn at 0.18 nm
absorptive SLD: 6.14e-04; 1-R at Q=0.2296: 1.96e-04
roughness 0.5 nm: R+ at Q=0.5 falls by 5.25 %
resolution 3 %: width at Qc+ 0.0077, edge gap 0.1312 nm^-1
polarisation 0.98: thick-film R- at Q=0.20 0.0145 seen as 0.0243
tilt 5 deg: thick-film spin-flip R at Q=0.20: 0.00182
tilt 30 deg: thick-film spin-flip R at Q=0.20: 0.05996
strip width/thickness 10000: missing in-plane field fraction 6.4e-05
same strip, M normal: B/(mu0 M) inside = 6.4e-05
atomic planes 0.2 nm apart: relative edge shift -1.7e-05
```
